# Drain current before saturation for a power-law mobility: verification in Python

```python
# Result under test: drain current of a thin-film transistor before saturation,
#   I = (W/L) C mu_r / ((g+2) V_r^g) * (u0^(g+2) - (u0-VD)^(g+2)),  0 <= VD <= u0,
# for mobility mu(u) = mu_r (u/V_r)^g that follows the LOCAL overdrive u = u0 - V(x).
# W, L: channel width, length; C: insulator capacitance per area; g: exponent gamma;
# u0 = |VG - VT|: overdrive at the source; VD: drain voltage magnitude.
# Internal units: cm, V, A, s, K. Device parameters are rough typical values.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

WIDTH, LENGTH = 0.1, 20e-4
T_INS, EPS_INS = 200e-7, 3.9
T_FILM, EPS_FILM = 40e-7, 3.0
MU_REF, V_REF, GAMMA = 0.1, 10.0, 0.8
VG, VT, VD_SIGNED = -35.0, -5.0, -10.0
TEMP = 300.0
U0, VD = abs(VG - VT), abs(VD_SIGNED)
UL = U0 - VD
CAP = EPS_INS * const.epsilon_0 / 100 / T_INS
KT = const.k * TEMP / const.e


def mobility(u, g):
    return MU_REF * (u / V_REF) ** g


def current(u0, vd, g):
    m = g + 2
    return WIDTH / LENGTH * CAP * MU_REF / (m * V_REF**g) * (u0**m - (u0 - vd)**m)


def current_quad(u0, vd, g):
    integral = quad(lambda v: mobility(u0 - v, g) * (u0 - v), 0, vd,
                    epsabs=0, epsrel=1e-11)[0]
    return WIDTH / LENGTH * CAP * integral


def channel_voltage(x, u0, vd, g):
    # x is the position divided by the channel length
    m = g + 2
    return u0 - (u0**m - x * (u0**m - (u0 - vd)**m)) ** (1 / m)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Boundary-value solution of the channel equation, current unknown
worst_bvp = 0.0
for g in (0.0, 0.8, 2.0):
    for vd in (10.0, 15.0):
        def slope(x, y, p, g=g):
            u = np.maximum(U0 - y[0], 0.5)
            return np.array([p[0] / (mobility(u, g) * u)])

        def ends(ya, yb, p, vd=vd):
            return np.array([ya[0], yb[0] - vd])

        x = np.linspace(0, 1, 101)
        um = U0 - vd / 2
        sol = solve_bvp(slope, ends, x, np.array([vd * x]),
                        p=[mobility(um, g) * um * vd], tol=1e-8, max_nodes=5000)
        assert sol.success
        i_bvp = WIDTH / LENGTH * CAP * sol.p[0]
        worst_bvp = max(worst_bvp, abs(i_bvp / current(U0, vd, g) - 1))
        xs = np.linspace(0, 1, 21)
        assert np.max(np.abs(sol.sol(xs)[0] - channel_voltage(xs, U0, vd, g))) < 1e-5
assert worst_bvp < 1e-6

# Saturation, gate-only law, small drain voltage, conductance and extraction
step = 0.01
for g in (0.0, 0.8, 2.0):
    mu0 = mobility(U0, g)
    sat = current_quad(U0, U0, g)
    assert close(sat, WIDTH / LENGTH * CAP * mu0 * U0**2 / (g + 2), 1e-8)
    gate_only_sat = quad(lambda v: WIDTH / LENGTH * CAP * mu0 * (U0 - v), 0, U0)[0]
    assert close(sat / gate_only_sat, 2 / (g + 2), 1e-8)
    ratio = current_quad(U0, step, g) / (WIDTH / LENGTH * CAP * mu0 * U0 * step)
    assert close((1 - ratio) * 2 * U0 / step, g + 1, 2e-3)
    gd = (current_quad(U0, VD + step, g) - current_quad(U0, VD - step, g)) / (2 * step)
    assert close(gd, WIDTH / LENGTH * CAP * mobility(UL, g) * UL, 1e-5)
    small = 1e-3
    gm = (current_quad(U0 + step, small, g)
          - current_quad(U0 - step, small, g)) / (2 * step)
    assert close(gm * LENGTH / (WIDTH * CAP * small), (g + 1) * mu0, 1e-3)
    root_slope = (np.sqrt(current_quad(U0 + step, U0 + step, g))
                  - np.sqrt(current_quad(U0 - step, U0 - step, g))) / (2 * step)
    assert close(2 * LENGTH / (WIDTH * CAP) * root_slope**2, (g + 2) / 2 * mu0, 1e-5)

# Outside its range the formula fails: complex in general, falling for g = 0
assert isinstance(current(U0, 1.2 * U0, 0.8), complex)
assert current(U0, 1.5 * U0, 0.0) < current(U0, U0, 0.0)

# Signed p-channel integral: current into the drain is negative
signed = quad(lambda v: mobility(abs(VG - VT - v), GAMMA) * abs(VG - VT - v),
              0, VD_SIGNED)[0] * WIDTH / LENGTH * CAP
assert close(signed, -current(U0, VD, GAMMA), 1e-9)

# Harmonic potential in the insulator: top surface at x^2, gate at zero
X, Y, T = sp.symbols("X Y T", positive=True)
phi = X**2 * Y / T + T * Y / 3 - Y**3 / (3 * T)
top = X**2
assert sp.simplify(sp.diff(phi, X, 2) + sp.diff(phi, Y, 2)) == 0
assert phi.subs(Y, 0) == 0 and sp.simplify(phi.subs(Y, T) - top) == 0
normal = sp.diff(phi, Y).subs(Y, T)
assert sp.simplify(normal - (top - T**2 * sp.diff(top, X, 2) / 3) / T) == 0

# Curvature of the channel potential against finite differences
h = 1e-3
v3 = [channel_voltage(0.9 + k * h, U0, VD, GAMMA) for k in (-1, 0, 1)]
second = (v3[0] - 2 * v3[1] + v3[2]) / h**2
first = (v3[2] - v3[0]) / (2 * h)
assert close(second, (GAMMA + 1) * first**2 / (U0 - v3[1]), 1e-4)

# Local two-dimensional correction at the drain end, from insulator and film only,
# and a rough estimate of its reach at pinch-off. The drain electrode and the field
# above the film are left out; they can change the charge near the drain far more.
area_2d = T_INS**2 / 3 + EPS_FILM / EPS_INS * T_INS * T_FILM
i_main = current(U0, VD, GAMMA)
i_sat = current(U0, U0, GAMMA)
field_drain = i_main / (WIDTH * CAP * mobility(UL, GAMMA) * UL)
field_source = i_main / (WIDTH * CAP * mobility(U0, GAMMA) * U0)
corr_2d = area_2d * (GAMMA + 1) * field_drain**2 / UL**2


def pinch_correction(s):
    d = 1e-3 * s
    v = [channel_voltage(1 - (s + k * d) / LENGTH, U0, U0, GAMMA) for k in (-1, 0, 1)]
    return area_2d * (v[0] - 2 * v[1] + v[2]) / d**2 / (U0 - v[1])


reach = brentq(lambda s: pinch_correction(s) - 0.1, 1e-6, 0.5 * LENGTH)
assert close(reach, np.sqrt((GAMMA + 1) * area_2d / 0.1) / (GAMMA + 2), 1e-3)

# Contact resistance, half at the source and half at the drain
RC_WIDTH = 2000.0
rc = RC_WIDTH / WIDTH
i_contact = brentq(lambda i: i - current_quad(U0 - i * rc / 2, VD - i * rc, GAMMA),
                   0, i_main, xtol=1e-14)

# Threshold drift, diffusion and finite depth of the accumulated charge
DRIFT = 1.0
drift_loss = 1 - current(U0 - DRIFT, VD, GAMMA) / i_main
mu_integral = quad(lambda u: mobility(u, GAMMA), UL, U0)[0]
EINSTEIN_HIGH = 0.1
diff_low = WIDTH / LENGTH * CAP * KT * mu_integral / i_main
diff_high = WIDTH / LENGTH * CAP * EINSTEIN_HIGH * mu_integral / i_main
DEPTH = 2e-7
cap_loss = 1 - T_INS / (T_INS + DEPTH * EPS_INS / EPS_FILM)

# Field-assisted hopping by the simple factor sinh(z)/z, from the field at the drain
# end. A mobility of Poole-Frenkel type can depend on the field far more strongly.
HOP = 2e-7
z = HOP * field_drain / (2 * KT)
hop_gain = np.sinh(z) / z - 1

# Tunnelling exponent through the triangular barrier of the insulator
BARRIER, MASS = 3.0, 0.4
field_ins = abs(VG) / T_INS
f_si = field_ins * 100
tunnel_exp = 2 * quad(lambda y: np.sqrt(2 * MASS * const.m_e * const.e * BARRIER
                                       * (1 - y)) / const.hbar, 0, 1)[0] * BARRIER / f_si

# Heating of a uniform rectangle on thick silicon below the oxide
K_OX, K_SI = 0.014, 1.5
power_area = i_main * VD / (WIDTH * LENGTH)
shape = 2 * (LENGTH * np.arcsinh(WIDTH / LENGTH) + WIDTH * np.arcsinh(LENGTH / WIDTH))
corner = np.arctan(WIDTH / LENGTH)
shape_quad = 4 * (quad(lambda a: LENGTH / 2 / np.cos(a), 0, corner)[0]
                  + quad(lambda a: WIDTH / 2 / np.sin(a), corner, np.pi / 2)[0])
assert close(shape, shape_quad, 1e-7)
heating = power_area * (T_INS / K_OX + shape / (2 * np.pi * K_SI))

# Thermally activated mobility, device used 10 K warmer
E_ACT, WARMER = 0.1, 10.0
warm_gain = np.exp(E_ACT * const.e / const.k * (1 / TEMP - 1 / (TEMP + WARMER))) - 1

mu0 = mobility(U0, GAMMA)
m = GAMMA + 2
gate_only = WIDTH / LENGTH * CAP * mu0 * (U0 * VD - VD**2 / 2)
gate_only_sat = WIDTH / LENGTH * CAP * mu0 * U0**2 / 2
print(f"width, length: {WIDTH*1e4:.0f}, {LENGTH*1e4:.0f} um")
print(f"insulator thickness: {T_INS*1e7:.0f} nm; permittivity ratio {EPS_INS}")
print(f"film thickness: {T_FILM*1e7:.0f} nm; permittivity ratio {EPS_FILM}")
print(f"VG, VT, VD: {VG:.0f}, {VT:.0f}, {VD_SIGNED:.0f} V")
print(f"gamma: {GAMMA}; temperature: {TEMP:.0f} K")
print(f"reference mobility: {MU_REF} cm2/Vs at overdrive {V_REF:.0f} V")
print(f"capacitance: {CAP*1e9:.3f} nF/cm2")
print(f"overdrive at source, drain: {U0:.0f}, {UL:.0f} V")
print(f"sheet density at source: {CAP*U0/const.e:.3e} cm^-2")
print(f"mobility at source, drain: {mu0:.4f}, {mobility(UL, GAMMA):.4f} cm2/Vs")
print(f"prefactor: {WIDTH/LENGTH*CAP*MU_REF/(m*V_REF**GAMMA):.4e} A/V^{m:.1f}")
print(f"source power term: {U0**m:.1f} V^{m:.1f}")
print(f"drain power term: {UL**m:.1f} V^{m:.1f}")
print(f"bracket: {U0**m-UL**m:.1f} V^{m:.1f}")
print(f"drain current magnitude: {i_main*1e6:.3f} uA = {i_main:.4e} A")
print(f"signed current into drain, by quadrature: {signed*1e6:.3f} uA")
for vd in (1.0, 5.0, 20.0):
    print(f"current magnitude at |VD| = {vd:.0f} V: {current(U0, vd, GAMMA)*1e6:.3f} uA")
print(f"saturation current: {i_sat*1e6:.3f} uA = {i_sat:.4e} A")
print(f"current / saturation current: {i_main/i_sat:.4f}")
print(f"gate-only mobility law, current: {gate_only*1e6:.3f} uA")
print(f"gate-only mobility law, saturation: {gate_only_sat*1e6:.3f} uA")
print(f"gate-only excess, at VD and saturation: {100*(gate_only/i_main-1):.2f}, "
      f"{100*(gate_only_sat/i_sat-1):.2f} %")
print(f"output conductance: {WIDTH/LENGTH*CAP*mobility(UL, GAMMA)*UL*1e6:.3f} uS")
print(f"mid-channel voltage magnitude: {channel_voltage(0.5, U0, VD, GAMMA):.3f} V")
print(f"lateral field at source, drain: {field_source:.0f}, {field_drain:.0f} V/cm")
print(f"extracted mobility, linear recipe, small-VD limit: {(GAMMA+1)*mu0:.4f} cm2/Vs")
print(f"extracted mobility, saturation recipe: {(GAMMA+2)/2*mu0:.4f} cm2/Vs")
print(f"largest relative gap, boundary-value test: {worst_bvp:.1e}")
print(f"assumed contact resistance times width: {RC_WIDTH:.0f} ohm cm")
print(f"current with contacts: {i_contact*1e6:.3f} uA")
print(f"loss from contacts: {100*(1-i_contact/i_main):.2f} %")
print(f"loss from {DRIFT:.0f} V threshold drift: {100*drift_loss:.2f} %")
print(f"thermal voltage: {KT:.5f} V")
print(f"diffusion gain at fixed electrostatic drop, D/mu = thermal voltage: {100*diff_low:.3f} %")
print(f"diffusion gain at fixed electrostatic drop, D/mu = {EINSTEIN_HIGH} V: {100*diff_high:.3f} %")
print(f"capacitance loss, charge depth {DEPTH*1e7:.0f} nm: {100*cap_loss:.2f} %")
print(f"local 2D charge term at drain, without electrode or field above film: {100*corr_2d:.5f} %")
print(f"pinch-off, rough local estimate: correction above 10 % within {reach*1e4:.3f} um of drain")
print(f"hopping gain at drain, simple sinh(z)/z factor, hop {HOP*1e7:.0f} nm: {100*hop_gain:.4f} %")
print(f"insulator field: {field_ins/1e6:.3f} MV/cm")
print(f"tunnel barrier, mass ratio: {BARRIER} eV, {MASS}")
print(f"tunnelling exponent: {tunnel_exp:.1f} (no unit)")
print(f"heat conductivity, oxide and silicon: {K_OX}, {K_SI} W/(cm K)")
print(f"power density: {power_area:.3f} W/cm2")
print(f"self-heating: {heating:.4f} K")
print(f"gain when {WARMER:.0f} K warmer, activation {E_ACT} eV: {100*warm_gain:.2f} %")
print("no test failed")
```

It prints:

```
width, length: 1000, 20 um
insulator thickness: 200 nm; permittivity ratio 3.9
film thickness: 40 nm; permittivity ratio 3.0
VG, VT, VD: -35, -5, -10 V
gamma: 0.8; temperature: 300 K
reference mobility: 0.1 cm2/Vs at overdrive 10 V
capacitance: 17.266 nF/cm2
overdrive at source, drain: 30, 20 V
sheet density at source: 3.233e+12 cm^-2
mobility at source, drain: 0.2408, 0.1741 cm2/Vs
prefactor: 4.8865e-09 A/V^2.8
source power term: 13675.4 V^2.8
drain power term: 4394.2 V^2.8
bracket: 9281.1 V^2.8
drain current magnitude: 45.352 uA = 4.5352e-05 A
signed current into drain, by quadrature: -45.352 uA
current magnitude at |VD| = 1 V: 6.051 uA
current magnitude at |VD| = 5 V: 26.717 uA
current magnitude at |VD| = 20 V: 63.741 uA
saturation current: 66.824 uA = 6.6824e-05 A
current / saturation current: 0.6787
gate-only mobility law, current: 51.975 uA
gate-only mobility law, saturation: 93.554 uA
gate-only excess, at VD and saturation: 14.60, 40.00 %
output conductance: 3.006 uS
mid-channel voltage magnitude: 4.128 V
lateral field at source, drain: 3636, 7543 V/cm
extracted mobility, linear recipe, small-VD limit: 0.4335 cm2/Vs
extracted mobility, saturation recipe: 0.3372 cm2/Vs
largest relative gap, boundary-value test: 2.3e-12
assumed contact resistance times width: 2000 ohm cm
current with contacts: 41.523 uA
loss from contacts: 8.44 %
loss from 1 V threshold drift: 7.01 %
thermal voltage: 0.02585 V
diffusion gain at fixed electrostatic drop, D/mu = thermal voltage: 0.102 %
diffusion gain at fixed electrostatic drop, D/mu = 0.1 V: 0.396 %
capacitance loss, charge depth 2 nm: 1.28 %
local 2D charge term at drain, without electrode or field above film: 0.00499 %
pinch-off, rough local estimate: correction above 10 % within 0.212 um of drain
hopping gain at drain, simple sinh(z)/z factor, hop 2 nm: 0.0142 %
insulator field: 1.750 MV/cm
tunnel barrier, mass ratio: 3.0 eV, 0.4
tunnelling exponent: 128.3 (no unit)
heat conductivity, oxide and silicon: 0.014, 1.5 W/(cm K)
power density: 2.268 W/cm2
self-heating: 0.0086 K
gain when 10 K warmer, activation 0.1 eV: 13.29 %
no test failed
```
